Mirror theorem for a metal film with one perfect surface

Statement

Take a film of thickness d whose lower face reflects electrons specularly with probability p and whose upper face reflects them specularly with probability 1. In Fuchs-Sondheimer theory its conductivity equals that of a film of thickness 2d, made of the same metal, with specularity p on both faces. The equality holds for every d/λ > 0, where λ is the bulk mean free path, and for every p from 0 to 1.

The idea is that the midplane of the thicker film acts as a perfect mirror: for each electron crossing it upwards there is an equivalent one crossing it downwards. The steps below turn this into a proof, and the closed formula then confirms it by a second route.


1. Premises and conventions

The film fills 0 < z < D and is unbounded along x and y. A uniform, static field E points along x. The electron charge is −e with e > 0. The thickness is called D until the two films are compared.

(a) The electrons form a degenerate gas with energy ε = mv²/2. The derivative f₀′ = df₀/dε of the Fermi function is treated as −δ(ε − ε_F), so the current is carried at the Fermi speed v_F.

(b) Scattering inside the metal is described by one constant relaxation time τ. The mean free path is λ = v_F τ, and it is the same in both films.

(c) The distribution is f = f₀ + g, where g is of first order in E. The state is steady and depends on position through z alone.

(d) An electron that hits a face is reflected specularly with the probability assigned to that face: v_z changes sign, while v_x and v_y are kept. Otherwise it leaves diffusely, at the same energy, with a distribution that doesn't depend on direction. No electron is lost at a face.

(e) The specularity is p at z = 0 and q at z = D. Both are constants between 0 and 1.

Size quantization and grain-boundary scattering are not part of the model.


2. From the Boltzmann equation to one dimension

The force on an electron is −eE along x, and ∂f₀/∂v_x = m v_x f₀′. To first order in E the steady Boltzmann equation therefore reads

  v_z ∂g/∂z − eE v_x f₀′ = −g/τ.

Write g as its bulk value times a dimensionless function φ:

  g = eEτ v_x f₀′ φ(z, v_z).

Inserting this and dividing by eE v_x f₀′ gives

  τ v_z ∂φ/∂z + φ = 1.

In the bulk φ = 1. The function φ thus measures how much of the bulk response survives at height z for a given direction of motion.

This g is odd in v_x, so it adds no charge density. That is consistent with a relaxation term that drives f towards the unperturbed f₀.

Let u = |v_z|/v_F, with 0 < u ≤ 1. Let φ₊(z,u) belong to electrons moving up (v_z > 0) and φ₋(z,u) to electrons moving down (v_z < 0). Since τ v_F = λ,

  uλ ∂φ₊/∂z = 1 − φ₊  (1)
  −uλ ∂φ₋/∂z = 1 − φ₋  (2)

The single value u = 0 has zero weight in the angular integrals below and needs no separate treatment.

Now the boundary conditions. At z = 0 premise (d) says

  f(up) = p f(down) + (1 − p) f_d(ε).

Because g is odd in v_x, it carries no net particle flux onto the face at any energy. Particle conservation at each energy then requires f_d = f₀. Subtracting f₀ from both sides leaves g(up) = p g(down). Specular reflection keeps v_x, so the common factors cancel. The same argument applies at z = D:

  φ₊(0,u) = p φ₋(0,u)  (3)
  φ₋(D,u) = q φ₊(D,u)  (4)

It remains to express the conductivity through φ. The current density is

  j(z) = −2e (m/h)³ ∫ v_x g d³v.

Its integrand is proportional to v_x² f₀′ φ. At the Fermi speed v_x = v_F √(1 − u²) cos ω, where ω is the azimuth about the z axis. The azimuthal integral of cos² ω is π, and the integral of v_x²/v_F² over the full sphere is 4π/3. Dividing by the bulk result, for which φ = 1, gives the local conductivity

  σ(z)/σ₀ = (3/4) ∫₀¹ (1 − u²) [φ₊(z,u) + φ₋(z,u)] du  (5)

Here σ₀ is the bulk conductivity. For φ₊ = φ₋ = 1 the right side is (3/4) · 2 · (2/3) = 1, as it must be.

The film conductivity σ is the average of σ(z) over the thickness. This follows because E is the same at every height: the total current per unit width is E ∫ σ(z) dz, and it is set equal to σ E D.


3. The solution exists and is unique

Equations (1) and (2) are linear and of first order. For each u their general solutions are

  φ₊ = 1 − a exp[−z/(λu)]  (6)
  φ₋ = 1 − b exp[−(D − z)/(λu)]  (7)

The amplitudes a and b depend on u but not on z. Define

  X = exp[−D/(λu)], so that 0 < X < 1.

Condition (3) becomes 1 − a = p(1 − bX), and condition (4) becomes 1 − b = q(1 − aX). Rearranged:

  a − pX b = 1 − p
  −qX a + b = 1 − q

The determinant of this pair is 1 − pqX². It is positive, because pq ≤ 1 and X < 1. Hence there is one and only one solution for each u:

  a = [1 − p + p(1 − q)X] / (1 − pqX²)  (8)
  b = [1 − q + q(1 − p)X] / (1 − pqX²)  (9)

The uniqueness is what makes the mirror argument work: any function that satisfies (1) to (4) is the solution.


4. Proof of the mirror theorem

Compare two films.

Film A: thickness d, specularity p at z = 0 and 1 at z = d.
Film B: thickness 2d, specularity p at z = 0 and p at z = 2d.

Let φ₊ and φ₋ be the solution for film B. Reflect it about the midplane z = d by defining

  ψ₊(z,u) = φ₋(2d − z,u),
  ψ₋(z,u) = φ₊(2d − z,u).

Step 1: the reflected functions obey the transport equations. Differentiating with respect to z brings a factor −1 from the argument 2d − z. With (2),

  uλ ∂ψ₊/∂z = −uλ φ₋′(2d − z) = 1 − φ₋(2d − z) = 1 − ψ₊,

where the prime on φ means the derivative with respect to its first argument. With (1),

  −uλ ∂ψ₋/∂z = uλ φ₊′(2d − z) = 1 − φ₊(2d − z) = 1 − ψ₋.

These are equations (1) and (2) for ψ.

Step 2: the reflected functions obey the boundary conditions of film B. At the lower face

  ψ₊(0) = φ₋(2d) = p φ₊(2d) = p ψ₋(0),

and at the upper face

  ψ₋(2d) = φ₊(0) = p φ₋(0) = p ψ₊(2d).

Both lines use the fact that the two faces of film B have the same specularity.

Step 3: by uniqueness, ψ₊ = φ₊ and ψ₋ = φ₋. Therefore

  φ₊(z,u) = φ₋(2d − z,u)  (10)

for every z in film B. Setting z = d gives

  φ₋(d,u) = φ₊(d,u).

This is condition (4) at z = d with q = 1, the condition for a perfectly specular face.

Step 4: restrict the solution of film B to 0 < z < d. It satisfies (1) and (2) there, it satisfies (3) with specularity p at z = 0, and by step 3 it satisfies (4) with specularity 1 at z = d. These are all the conditions of film A. By uniqueness, the restricted solution is the solution of film A.

Step 5: compare the averages. By (5), the local conductivities of the two films agree at every z between 0 and d. By (10), exchanging z with 2d − z exchanges φ₊ and φ₋, so their sum is unchanged and σ_B(z) = σ_B(2d − z). The two halves of film B contribute equally, and

  σ_B = (1/2d) ∫₀²ᵈ σ_B(z) dz = (1/d) ∫₀ᵈ σ_B(z) dz = σ_A.

This proves the theorem. ∎

Two consequences follow directly.

First, the conductivities are equal, but the sheet conductances are not. Film A has σ_A d and film B has 2σ_A d, so the sheet resistance of film A is twice that of film B.

Second, the proof treats each u separately. It therefore also covers a specularity p(u) that depends on the angle of incidence, provided that the same function p(u) applies to the lower face of film A and to both faces of film B.


5. Closed formula, and a second proof

The thickness average of each exponential in (6) and (7) is

  (1/D) ∫₀ᴰ exp[−z/(λu)] dz = (λu/D)(1 − X).

Inserting (6) and (7) into (5) and averaging gives, for any two faces,

  σ/σ₀ = 1 − (3λ/4D) ∫₀¹ (u − u³)(1 − X)(a + b) du  (11)

Film A. Set D = d and q = 1, and from here on let X = exp[−d/(λu)]. Equations (8) and (9) give a = (1 − p)/(1 − pX²) and b = aX. Hence

  (1 − X)(a + b) = (1 − p)(1 − X²)/(1 − pX²).

Film B. Set D = 2d and q = p. The exponential for the full thickness is now X². In (8) and (9) the numerators share the factor 1 + pX², which cancels against 1 − p²X⁴, so that a = b = (1 − p)/(1 − pX²). Hence

  (1 − X²)(a + b) = 2(1 − p)(1 − X²)/(1 − pX²).

The factor 2 cancels the factor 1/2 from D = 2d in the prefactor of (11). With κ = d/λ both films therefore have

  σ/σ₀ = 1 − [3(1 − p)/(4κ)] ∫₀¹ (u − u³) (1 − X²)/(1 − pX²) du,  X = exp(−κ/u)  (12)

This confirms the theorem without the symmetry argument.


6. A bracket for the result

The fraction in (12) can be rewritten as

  (1 − X²)/(1 − pX²) = 1 − r,  r = (1 − p)X²/(1 − pX²).

Since 1 − p ≤ 1 − pX², we have 0 ≤ r ≤ X². Since u ≤ 1, we also have X² ≤ exp(−2κ). The integral of u − u³ from 0 to 1 is 1/4. It follows that

  1 − 3(1 − p)/(16κ) ≤ σ/σ₀ ≤ 1 − [3(1 − p)/(16κ)] [1 − exp(−2κ)]  (13)

The two bounds approach each other as κ grows, and they give a check on any numerical evaluation of (12).


7. Two tempting replacements that fail

Keep the thickness at d and compare film A with two symmetric films. Assume p < 1. For a film of thickness d with specularity s on both faces, (8) and (9) give a + b = 2(1 − s)/(1 − sX).

Film C: specularity p on both faces. This ignores the perfect face. The ratio of its integrand in (11) to that of film A is

  2(1 − pX²)/[(1 + X)(1 − pX)].

The numerator minus the denominator is (1 − X)(1 + pX), which is positive. Film C loses more at every u, so σ_C < σ_A.

Film M: the mean specularity s = (1 + p)/2 on both faces. Here 2(1 − s) = 1 − p, and the ratio of the integrand of film A to that of film M is

  (1 + X)(1 − sX)/(1 − pX²).

The numerator minus the denominator is [(1 − p)/2] X(1 − X), which is positive. Film A loses more at every u, so σ_A < σ_M.

Thus σ_C < σ_A < σ_M for every d/λ. Averaging the two specularities overestimates the conductivity; doubling the thickness gives the correct value.


8. Numerical illustration

Consider a free-electron model of a tungsten film with d = 15 nm, one ideal face and p = 0.2 on the other. The mean free path is an assumed parameter, λ = 20 nm. The results below belong to this model and are not material data for tungsten.

The thickness ratio is κ = d/λ = 0.750. Equation (12) gives

  σ/σ₀ = 0.8119, or ρ/ρ₀ = 1.232 for the resistivity ratio.

The bracket (13) runs from 0.8000 to 0.8446 and contains this value.

By the mirror theorem, a film of thickness 30 nm with p = 0.2 on both faces has the same conductivity. Averaging the local conductivity (5) numerically over each film, with the amplitudes of section 5, gives

  film A, thickness d: σ/σ₀ = 0.8119
  film B, thickness 2d: σ/σ₀ = 0.8119

The two replacements of section 7, both at thickness d, give

  film C, p on both faces: σ/σ₀ = 0.6805
  film M, specularity 0.600 on both faces: σ/σ₀ = 0.8233

The conductivity of film A lies between these two values, in the order derived above.